# The floor of a reactive hole and the inverse-cube tail

**Student:** Far down a reactive cylindrical hole of diameter $d$, the flux onto the wall at depth $z$ is supposed to approach

$$\frac{F}{F_0}=\frac{1}{8s}\left(\frac{d}{z}\right)^3, \tag{1}$$

where $s$ is the sticking probability and $F_0$ the flux entering the mouth. The depth $L$ of the hole appears nowhere. What entitles me to use this in a hole that ends?

**Lecturer:** Equation (1) assumes that the hole has no floor. We will find where that enters, drop it, and keep the other premises. The state is steady and the shape is fixed. Molecules fly in straight lines, without collisions or reactions in the gas. They enter uniformly over the mouth with a cosine angular distribution. At each impact a molecule either sticks, with constant probability $s>0$, or leaves the same spot with a cosine distribution, with probability $r=1-s$. Flux means arrivals per unit area and time, and from now on we measure it in units of $F_0$.

For numbers, take a model of SiH₂ deposition with an assumed $s$ of 0.8, in a hole of diameter 1 µm and aspect ratio $\Lambda=L/d$ of 30. The hole is then 30 µm deep. All the numbers we get belong to this model.

## Where the assumption enters

**Student:** Start with the geometry, so that I can see which parts know about the floor.

**Lecturer:** Put $x=z/d$. The fraction of entering molecules that reach the cross-section at depth $x$ without touching the wall is the view factor between two equal coaxial discs,

$$P(x)=\left(\sqrt{1+x^2}-x\right)^2 .$$

A fraction $-P'(x)\,dx$ first strikes the ring between $x$ and $x+dx$. That ring has $4\,dx$ times the area of the mouth, so the direct flux on the wall is

$$f(x)=-\frac{P'(x)}{4}=\frac{1}{2\sqrt{1+x^2}\,\left(\sqrt{1+x^2}+x\right)^2}. \tag{2}$$

By reciprocity, $f(x)$ is also the fraction of a ring's emission that passes through a cross-section a distance $x$ away on one side. The fraction that lands per unit length at that distance is therefore $-f'$. For either direction it is

$$K(x)=1-\frac{2|x|^3+3|x|}{2(1+x^2)^{3/2}} .$$

Since $f(0)=1/2$, the kernel $K$ has unit integral over the whole line. At large $x$,

$$P\simeq\frac{1}{4x^2},\qquad f\simeq\frac{1}{8x^3},\qquad K\simeq\frac{3}{8x^4},$$

and (2) shows that $f$ stays below $1/(8x^3)$. None of these functions involves $L$.

**Student:** Then the assumption has to be in the balance of fluxes.

**Lecturer:** Yes. Call the wall flux in the floorless hole $G(x)$. It is the direct flux plus what the rest of the wall re-emits:

$$G(x)=f(x)+r\int_0^\infty K(x-x')\,G(x')\,dx'. \tag{3}$$

Iteration sorts the arrivals by their number of earlier bounces: $G=\sum_{n\ge0} r^n g_n$, where $g_0=f$ and $g_{n+1}$ is the integral of $K$ against $g_n$. The series converges because $r<1$. Because $K$ is positive, it also gives us a comparison rule: in an equation of this form, a larger source produces a larger solution.

**Student:** Every bounce costs a factor $r$, and a molecule diffusing downward needs more bounces to get deeper. That sounds like an exponential.

**Lecturer:** It can get there in a single flight. We have $G\ge f$, which already excludes an exponential. For the amplitude, suppose $g_n\simeq A/x^3$ and split the integral for $g_{n+1}$ at $x'=x/2$. In the shallow part the kernel is at most $K(x/2)$ and $g_n$ is integrable, so that part is of order $x^{-4}$. In the deep part $x^3g_n(x')$ is bounded, it tends to $A$ at fixed $x'-x$, and the weight of the kernel tends to one. Hence $g_{n+1}\simeq A/x^3$ as well. Starting from $A=1/8$,

$$G(x)\simeq\frac{1+r+r^2+\dots}{8x^3}=\frac{1}{8sx^3}.$$

That is (1). Molecules come deep into the hole in one long flight, and local bounces multiply their arrivals by $1/s$.

**Student:** You took the limit term by term in an infinite sum.

**Lecturer:** Then we need a bound. Trace a path backward from depth $x$, with steps distributed as $K$. The term $g_n(x)$ is the probability that it first leaves through the mouth on flight $n+1$. At least one of those flights must rise by $x/(n+1)$ or more, so

$$g_n(x)\le(n+1)\,f\!\left(\frac{x}{n+1}\right)\le\frac{(n+1)^4}{8x^3}.$$

The sum of $r^n(n+1)^4$ converges for $s>0$, and dominated convergence permits the interchange.

**Student:** So the missing floor is the upper limit in (3).

**Lecturer:** It enters in two places. The upper limit supplies re-emitting wall below every point, which is why the kernel had unit weight. And the source is $f$ alone, with no surface shining upward from below.

**Student:** Then cutting the hole off should lower the flux. At the foot of the wall, half of the neighbouring wall is gone.

**Lecturer:** That is the loss, and the wall you removed was receiving a flux of order $\Lambda^{-3}$. The floor that replaces it receives a direct flux $P(\Lambda)\simeq1/(4\Lambda^2)$, which is about $2\Lambda$ times the direct flux $f(\Lambda)$ on the wall beside it. Both surfaces see the mouth under a solid angle of order $\Lambda^{-2}$. The floor faces the mouth, whereas the wall is struck at grazing incidence, with a cosine of order $1/\Lambda$. The gain exceeds the loss by one power of $\Lambda$.

## Two properties of the floorless solution

**Student:** Counting powers doesn't give me a coefficient, and we have no closed form for $G$.

**Lecturer:** We need to know that $G$ decreases, and we need its value at the mouth. Both follow from (3). Put $u=1-rG$. The kernel integrated over the half-line gives $1-f(x)$, so (3) becomes

$$u(x)=s+r\int_0^\infty K(x-x')\,u(x')\,dx',$$

with $u\to1$ at great depth. The source is positive, so $u>0$. Differentiate and integrate by parts:

$$u'(x)=r\,u(0)K(x)+r\int_0^\infty K(x-x')\,u'(x')\,dx'.$$

This source is positive too. Thus $u$ increases and $G$ decreases.

Now multiply the last equation by $u(x)$ and integrate over $x$. Since $K$ is even, each integral of $rK$ against $u$ can be replaced by $u-s$:

$$\int_0^\infty uu'\,dx=u(0)\,[u(0)-s]+\int_0^\infty u'\,(u-s)\,dx .$$

The integrals of $uu'$ cancel, leaving $0=u(0)^2-su(0)-s[1-u(0)]$. So $u(0)=\sqrt s$, and

$$G(0)=\frac{1-\sqrt s}{r}=\frac{1}{1+\sqrt s}. \tag{4}$$

## Putting the floor in

**Student:** What kind of floor?

**Lecturer:** A flat one at $x=\Lambda$, with the same $s$ and the same cosine re-emission. Let $B$ be the mean flux it receives, and take its emission $rB$ to be spread evenly over its area. Write $y=\Lambda-x$ for the height above the floor, and $W(x)$ for the wall flux in this closed hole. An evenly emitting floor lights the wall just as the mouth does, from the other end, so

$$W(x)=f(x)+rB\,f(y)+r\int_0^\Lambda K(x-x')\,W(x')\,dx', \tag{5}$$

$$B=P(\Lambda)+4r\int_0^\Lambda f(\Lambda-x)\,W(x)\,dx. \tag{6}$$

The factor 4 in (6) is again the ratio of ring area to disc area.

**Student:** You have removed one assumption and slipped in another, the even emission.

**Lecturer:** It is a new premise, and we will bound its effect once we have the result. First let $H(x)$ be the solution of (5) without the floor term. It describes a tube of length $\Lambda$ that is open at both ends and fed from the top. That tube is symmetric about its middle, so the source $f(y)$ produces the response $H(y)$. By linearity,

$$W(x)=H(x)+rB\,H(y). \tag{7}$$

**Student:** That compares the closed hole with an open tube. I asked about the floorless hole.

**Lecturer:** Between $0$ and $\Lambda$, the function $G$ obeys the equation of the open tube with one extra source, the emission from the wall below $\Lambda$. Because $G$ decreases, that source satisfies

$$0\le r\int_\Lambda^\infty K(x-x')\,G(x')\,dx'\le r\,G(\Lambda)\,f(y).$$

The comparison rule then gives

$$G(x)=H(x)+r\,\theta(x)\,G(\Lambda)\,H(y),\qquad 0\le\theta\le1. \tag{8}$$

Subtract this from (7):

$$W(x)-G(x)=r\,\big[B-\theta(x)\,G(\Lambda)\big]\,H(y). \tag{9}$$

We have expanded nothing so far. The first term in the bracket is the gain from the floor, and the second is your loss from the missing wall.

## The first correction

**Student:** And now you set $B$ equal to the direct flux $P(\Lambda)$?

**Lecturer:** That would miss a term of the same order. The floor lights the wall next to it, and that wall sends some molecules back. Take $\Lambda$ large at fixed $s$, and insert (7) into (6):

$$B=P(\Lambda)+4r\int_0^\Lambda f(\Lambda-x)\,H(x)\,dx+4r^2B\int_0^\Lambda f(y)\,H(y)\,dy .$$

Split the first integral at $\Lambda/2$ and use $H\le G$. In each half one factor is of order $\Lambda^{-3}$ and the other is integrable, so the integral is of order $\Lambda^{-3}$. In the second integral, (8) lets us replace $H$ by $G$ and extend the range to infinity, with an error no larger than order $\Lambda^{-3}$. That term becomes $raB$, with

$$a=4r\int_0^\infty f(y)\,G(y)\,dy .$$

This $a$ is the probability that a molecule entering a floorless hole comes back out. Seen from the floor, the hole above looks like such a hole turned upside down. Solving for $B$,

$$B=\frac{1}{4\Lambda^2(1-ra)}\left[1+O(\Lambda^{-1})\right]. \tag{10}$$

The denominator $1-ra$ sums the repeated trips from floor to wall and back.

**Student:** Then my missing wall, $G(\Lambda)\simeq1/(8s\Lambda^3)$, is of relative order $1/\Lambda$ in the bracket of (9). But you still have $H(y)$ there.

**Lecturer:** Use (8) with $x$ and $y$ exchanged. It shows that $G(y)-H(y)$ is at most $rG(\Lambda)G(x)$. Multiplied by $rB$, this is a fraction of order $\Lambda^{-5}$ of $G(x)$. We arrive at

$$W(x)=G(x)\left[1+O(\Lambda^{-5})\right]+\varepsilon\,G(\Lambda-x)\left[1+O(\Lambda^{-1})\right], \tag{11}$$

$$\varepsilon=\frac{1-s}{4\Lambda^2(1-ra)} .$$

The first correction is a mirror image of the original profile, rising from the floor and weakened by the factor $\varepsilon$. It vanishes at $s=1$, where the floor emits nothing.

**Student:** It contains $a$, which contains the unknown $G$.

**Lecturer:** Bound it with $f\le G\le G(0)$. The integral of $4f$ is $P(0)=1$. The substitution $x=\sinh t$ turns $f$ into $e^{-2t}/(2\cosh t)$, and the integral of $4f^2$ comes out as $\pi/2-4/3$. With (4),

$$r\left(\frac{\pi}{2}-\frac43\right)\le a\le1-\sqrt s .$$

In our model $a$ lies between 0.0475 and 0.106, so $1/(1-ra)$ lies between 1.010 and 1.022.

**Student:** You still owe me the effect of the even emission.

**Lecturer:** An element of the mouth at distance $\ell$, in units of $d$, contributes $\Lambda^2/(\pi\ell^4)$ per unit of its area to the flux at a point of the floor. Here $\ell^2$ lies between $\Lambda^2$ and $\Lambda^2+1$. The direct flux is therefore even to within a fraction $2/\Lambda^2$, which is 0.22 %.

The returned flux can be uneven. Let $B_{\max}$ be the largest flux anywhere on the floor. By the comparison rule, the floor adds at most $rB_{\max}G(0)$ to the wall flux, and the wall returns at most $r$ times that to any point of the floor. To leading order in $\Lambda$, the local floor flux thus lies between $1/(4\Lambda^2)$ and that value divided by $1-r^2G(0)$. Without the premise of even emission, the correction to the wall flux is confined to the range obtained by replacing $1/(1-ra)$ with 1 and with 1.022.

## How large it is

**Student:** With $\Lambda^2$ in the denominator, $\varepsilon$ is tiny. Why should I care about it?

**Lecturer:** Because at the foot of the wall it multiplies the largest value of $G$ and competes with the smallest. Set $x=\Lambda$ and use (4). The added flux divided by the prediction of (1) is

$$\frac{\varepsilon\,G(0)}{1/(8s\Lambda^3)}=\frac{2s\,(1-\sqrt s)}{1-ra}\,\Lambda . \tag{12}$$

For $0<s<1$ this grows in proportion to the aspect ratio. The flux at the foot falls as $\Lambda^{-2}$, so deepening the hole makes (1) worse there.

**Student:** Your errors are of relative order $1/\Lambda$ with coefficients you haven't given. I want to see (11) compared with a solution of (5) and (6) at our aspect ratio.

**Lecturer:** Divide the wall into 60 rings, narrower toward both ends, with a constant flux on each. The exchange between rings follows from differences of $P$, and we sum the bounces numerically. For $G$, continue the rings down to 45 diameters. As a check, this gives 0.5277 for $G(0)$, against 0.5279 from (4).

The result for $a$ is 0.053, which makes $\varepsilon$ equal to 5.61 × 10⁻⁵. The floor flux is 2.83 × 10⁻⁴, against 2.81 × 10⁻⁴ from (10). Along the wall we get the following, with the fluxes in units of $F_0$.

| $z/d$ | Tail (1) | Floorless $G$ | Closed hole $W$ | First correction $\varepsilon G(y)/G(x)$ | Numerical $(W-G)/G$ |
|---|---|---|---|---|---|
| 15 | 4.63 × 10⁻⁵ | 4.70 × 10⁻⁵ | 4.70 × 10⁻⁵ | 5.61 × 10⁻⁵ | 5.59 × 10⁻⁵ |
| 23 | 1.28 × 10⁻⁵ | 1.30 × 10⁻⁵ | 1.30 × 10⁻⁵ | 0.00205 | 0.00203 |
| 27 | 7.94 × 10⁻⁶ | 8.00 × 10⁻⁶ | 8.33 × 10⁻⁶ | 0.0421 | 0.0416 |
| 29 | 6.41 × 10⁻⁶ | 6.45 × 10⁻⁶ | 1.09 × 10⁻⁵ | 0.697 | 0.689 |
| 30 | 5.79 × 10⁻⁶ | 5.83 × 10⁻⁶ | 3.51 × 10⁻⁵ | 5.09 | 5.03 |

The largest relative difference between the last two columns is 1.2 %. Halfway down, $x=y$ and the relative correction is $\varepsilon$ itself. That is smaller than the 1.6 % by which $G$ still exceeds its own tail there. Three diameters above the floor the correction is 4.2 %, and one diameter above it is 69 %. At the foot, (12) gives an added flux of 5.12 times the tail value, and the numerical solution gives 5.06.

**Student:** The column for $W$ falls and then rises again. So the film isn't thinnest at the bottom corner?

**Lecturer:** It is thinnest some way above it. Let the flat top surface receive $F_0$ and have the same $s$, and let each molecule that sticks add the same volume of film. Then $W$ is the local growth rate relative to the top, the step coverage for our fixed shape. Where both $x$ and $y$ are large, (11) becomes

$$W\simeq\frac{1}{8s}\left(\frac{1}{x^3}+\frac{\varepsilon}{y^3}\right). \tag{13}$$

With $x+y=\Lambda$, the derivative vanishes at $y=qx$, where $q=\varepsilon^{1/4}$. Therefore

$$y_{\min}=\frac{q\,\Lambda}{1+q},\qquad W_{\min}=\frac{(1+q)^4}{8s\Lambda^3}. \tag{14}$$

Since $y_{\min}$ grows as $\Lambda^{1/2}$, using the tail for both terms is consistent in a deep hole. In our model $q$ is 0.0866. The minimum lies 2.4 µm above the floor, and the coverage there is 8.07 × 10⁻⁶. That is 39 % more than you would get by evaluating (1) at $z=L$. The fourth root is what turns so small an $\varepsilon$ into so large a change.

**Student:** A height of 2.4 diameters is hardly large.

**Lecturer:** So we check it. The numerical solution at that height gives 8.11 × 10⁻⁶, which differs from (14) by 0.5 %, and it gives larger values half a diameter above and half a diameter below.

**Student:** Then what is left of (1) in a hole with a floor?

**Lecturer:** Compare the two terms of (13). They are equal at $y=\varepsilon^{1/3}x$, a height that grows as $\Lambda^{1/3}$ and so takes up a fraction of the hole that shrinks as $\Lambda^{-2/3}$. Under our premises, let $\Lambda\to\infty$ at fixed $s$. The ratio of $W$ to the tail (1) then tends to one on the stretch of wall where $x$, $y$ and $y/(\varepsilon^{1/3}x)$ all grow without bound. Below that stretch you must add the mirror term of (11). In our model the flux at the foot of the wall is then 6.1 times what (1) predicts.